# Geometric-Mean Bound on C6 and Combination Rules for H, He, Li: a numerical check

```python
"""Result under test: for isotropic ground-state atoms A and B,
    C6(AB) <= G(AB) = sqrt(C6(AA) C6(BB)),
where -C6/R^6 is the leading long-range energy and
    C6(AB) = (3/pi) int_0^inf alpha_A(i w) alpha_B(i w) dw.
alpha: dipole polarizability; f, Omega: oscillator strengths and excitation
energies; I: ionization energy; N: electron number. Atomic units throughout.
London, Slater-Kirkwood and Tang rules are compared with C6 from
time-dependent Hartree-Fock (TDHF) for free H, He and Li atoms.
"""
from math import factorial
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants
from pyscf import gto, scf


def c6_sum(atom_a, atom_b):
    """C6 from explicit sums over oscillators (f, Omega)."""
    fa, wa = atom_a
    fb, wb = atom_b
    denominator = wa[:, None] * wb[None, :] * (wa[:, None] + wb[None, :])
    return 1.5 * np.sum(fa[:, None] * fb[None, :] / denominator)


def london(alpha_a, energy_a, alpha_b, energy_b):
    return 1.5 * alpha_a * alpha_b * energy_a * energy_b / (energy_a + energy_b)


def slater_kirkwood(alpha_a, n_a, alpha_b, n_b):
    return 1.5 * alpha_a * alpha_b / (np.sqrt(alpha_a / n_a) + np.sqrt(alpha_b / n_b))


def tang(alpha_a, c_aa, alpha_b, c_bb):
    return 2 * alpha_a * alpha_b * c_aa * c_bb / (alpha_a**2 * c_bb + alpha_b**2 * c_aa)


# Frequency grid on (0, infinity)
nodes, node_weights = np.polynomial.legendre.leggauss(100)
scale = 0.3
omega = scale * (1 + nodes) / (1 - nodes)
weight = node_weights * 2 * scale / (1 - nodes)**2


def run_scf(mol, field=0.0, dm0=None):
    mf = scf.uhf.UHF(mol)
    mf.conv_tol = 1e-11
    mf.conv_tol_grad = 1e-8
    mf.max_cycle = 200
    if field != 0.0:
        hcore = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
        hcore = hcore + field * mol.intor("int1e_r")[2]
        mf.get_hcore = lambda *args: hcore
    mf.kernel(dm0=dm0)
    assert mf.converged
    return mf


def solve_atom(symbol, spin, smallest_exponent):
    """Hartree-Fock ground state and TDHF dipole response of one atom."""
    basis = [[0, [smallest_exponent * 2.4**k, 1.0]] for k in range(14)]
    basis += [[1, [smallest_exponent * 2.4**k, 1.0]] for k in range(12)]
    mol = gto.M(atom=symbol + " 0 0 0", basis={symbol: basis}, spin=spin, verbose=0)
    mf = run_scf(mol)
    eri = mol.intor("int2e")
    position = mol.intor("int1e_r")
    blocks = []
    for s in (0, 1):
        occupied = mf.mo_occ[s] > 0.5
        if occupied.any():
            blocks.append((mf.mo_coeff[s][:, occupied], mf.mo_coeff[s][:, ~occupied],
                           mf.mo_energy[s][occupied], mf.mo_energy[s][~occupied]))
    sizes = [b[0].shape[1] * b[1].shape[1] for b in blocks]
    start = np.concatenate([[0], np.cumsum(sizes)])
    a_plus_b = np.zeros((start[-1], start[-1]))
    a_minus_b = np.zeros_like(a_plus_b)
    dipole = np.zeros((3, start[-1]))
    for s, (co, cv, eo, ev) in enumerate(blocks):
        rows = slice(start[s], start[s + 1])
        dipole[:, rows] = np.einsum("pi,xpq,qa->xia", co, position, cv,
                                    optimize=True).reshape(3, -1)
        for t, (do, dv, _, _) in enumerate(blocks):
            cols = slice(start[t], start[t + 1])
            direct = np.einsum("pi,qa,pqrs,rj,sb->iajb", co, cv, eri, do, dv,
                               optimize=True)
            a_plus_b[rows, cols] += 2 * direct.reshape(sizes[s], sizes[t])
            if s == t:
                swapped = direct.transpose(0, 3, 2, 1).reshape(sizes[s], sizes[s])
                exchange = np.einsum("pi,qj,pqrs,ra,sb->iajb", co, co, eri, cv, cv,
                                     optimize=True).reshape(sizes[s], sizes[s])
                gaps = np.diag((ev[None, :] - eo[:, None]).ravel())
                a_plus_b[rows, cols] += gaps - exchange - swapped
                a_minus_b[rows, cols] += gaps - exchange + swapped
    a_plus_b = (a_plus_b + a_plus_b.T) / 2
    a_minus_b = (a_minus_b + a_minus_b.T) / 2

    # Oscillators from diagonalization
    lower = np.linalg.cholesky(a_minus_b)
    squares, vectors = np.linalg.eigh(lower.T @ a_plus_b @ lower)
    assert squares.min() > 0
    strengths = 2 * (vectors.T @ (lower.T @ dipole[2]))**2
    energies = np.sqrt(squares)

    # Polarizability from linear solves, without the oscillators
    inverse = np.linalg.inv(a_minus_b)
    response = np.array([2 * dipole[2] @ np.linalg.solve(a_plus_b + w * w * inverse,
                                                         dipole[2]) for w in omega])
    tensor = 2 * dipole @ np.linalg.solve(a_plus_b, dipole.T)
    static = tensor[2, 2]
    assert np.allclose(tensor, static * np.eye(3), atol=1e-5 * static)

    # Static polarizability from self-consistent fields of either sign
    field = 2e-4
    mean_z = []
    for sign in (1, -1):
        shifted = run_scf(mol, sign * field, mf.make_rdm1())
        density = np.asarray(shifted.make_rdm1()).sum(axis=0)
        mean_z.append(np.sum(density * position[2]))
    finite_field = -(mean_z[0] - mean_z[1]) / (2 * field)
    assert abs(finite_field / static - 1) < 5e-4
    electrons = mol.nelectron
    assert abs(strengths.sum() / electrons - 1) < 0.01
    ionization = -max(b[2].max() for b in blocks)
    return dict(osc=(strengths, energies), response=response, alpha=static,
                finite=finite_field, ion=ionization, n=electrons,
                fsum=strengths.sum(), energy=mf.e_tot)


atoms = {"H": solve_atom("H", 1, 0.02),
         "He": solve_atom("He", 0, 0.05),
         "Li": solve_atom("Li", 1, 0.01)}
valence = {"H": 1, "He": 2, "Li": 1}

# Hydrogen p states in functions r^p exp(-r), independent of the Gaussians
def radial(n):
    return factorial(n) / 2.0**(n + 1)


powers = range(2, 10)
overlap = np.array([[radial(p + q) for q in powers] for p in powers])
hamiltonian = np.array([[0.5 * (p * q * radial(p + q - 2) - (p + q) * radial(p + q - 1)
                                + radial(p + q)) + radial(p + q - 2) - radial(p + q - 1)
                         for q in powers] for p in powers])
norm = 1 / np.sqrt(np.diag(overlap))
levels, states = eigh(hamiltonian * np.outer(norm, norm), overlap * np.outer(norm, norm))
z_h = states.T @ (norm * np.array([2 / np.sqrt(3) * radial(p + 2) for p in powers]))
gap_h = levels + 0.5
hydrogen = (2 * gap_h * z_h**2, gap_h)
c6_h_reference = c6_sum(hydrogen, hydrogen)
assert abs(np.sum(hydrogen[0] / gap_h**2) - 4.5) < 1e-7

# Energy of two distant H atoms, keeping only dipole couplings to the ground state
distance = 12.0
pair_gaps = np.add.outer(gap_h, gap_h).ravel()
pair_dipoles = np.outer(z_h, z_h).ravel()
pair = np.diag(np.concatenate([[0.0], pair_gaps, pair_gaps, pair_gaps]))
coupling = np.concatenate([pair_dipoles, pair_dipoles, -2 * pair_dipoles]) / distance**3
pair[0, 1:] = coupling
pair[1:, 0] = coupling
c6_h_pair = -np.linalg.eigvalsh(pair)[0] * distance**6
assert abs(c6_h_pair / c6_h_reference - 1) < 2e-5

# All C6 values: oscillator sums against frequency quadrature
names = list(atoms)
c6 = {}
for a in names:
    for b in names:
        c6[a, b] = c6_sum(atoms[a]["osc"], atoms[b]["osc"])
        integral = 3 / np.pi * np.sum(weight * atoms[a]["response"] * atoms[b]["response"])
        assert abs(integral / c6[a, b] - 1) < 1e-6
assert abs(c6["H", "H"] / c6_h_reference - 1) < 1e-3

# One-oscillator upper bound on the response, from alpha(0) and the sum of f
for a in names:
    data = atoms[a]
    mean_square = data["fsum"] / data["alpha"]
    ceiling = data["alpha"] * mean_square / (mean_square + omega**2)
    assert np.all(data["response"] <= ceiling * (1 + 1e-7))
    data["omega_eff"] = 4 * c6[a, a] / (3 * data["alpha"]**2)
    data["n_eff"] = data["alpha"] * data["omega_eff"]**2
    for b in names:
        other = atoms[b]
        assert c6[a, b] < slater_kirkwood(data["alpha"], data["n"],
                                          other["alpha"], other["n"])

print("Atomic units: alpha in a0^3, energies in Eh, C6 in Eh a0^6")
print(f"H-H C6, Laguerre-type basis: {c6_h_reference:.5f}")
print(f"H-H C6, ground-state couplings only, R = {distance:.0f} a0: {c6_h_pair:.5f}")
for a in names:
    data = atoms[a]
    print(f"{a}: HF energy {data['energy']:.5f}, I {data['ion']:.4f}, N {data['n']}")
    print(f"{a}: alpha TDHF {data['alpha']:.4f}, finite field {data['finite']:.4f}")
    print(f"{a}: sum f {data['fsum']:.4f}, Omega_eff {data['omega_eff']:.4f}, "
          f"N_eff {data['n_eff']:.4f}")
for a in names:
    data = atoms[a]
    lon = london(data["alpha"], data["ion"], data["alpha"], data["ion"])
    skv = slater_kirkwood(data["alpha"], valence[a], data["alpha"], valence[a])
    ska = slater_kirkwood(data["alpha"], data["n"], data["alpha"], data["n"])
    print(f"{a}-{a}: C6 {c6[a, a]:.4f}, London {lon:.4f}")
    print(f"{a}-{a}: SK valence N {skv:.4f}, SK all N {ska:.4f}")

hartree = physical_constants["Hartree energy"][0]
bohr = physical_constants["Bohr radius"][0]
for a, b in (("H", "He"), ("H", "Li"), ("He", "Li")):
    da, db = atoms[a], atoms[b]
    true = c6[a, b]
    geometric = np.sqrt(c6[a, a] * c6[b, b])
    assert true < geometric
    # G^2 - C6^2 must equal this double integral, zero for proportional responses
    cross = np.outer(da["response"], db["response"])
    shape_gap = 0.5 * (3 / np.pi)**2 * (weight @ (cross - cross.T)**2 @ weight)
    assert abs(shape_gap / (geometric**2 - true**2) - 1) < 1e-5
    rules = {
        "London": london(da["alpha"], da["ion"], db["alpha"], db["ion"]),
        "SK valence N": slater_kirkwood(da["alpha"], valence[a], db["alpha"], valence[b]),
        "SK all N": slater_kirkwood(da["alpha"], da["n"], db["alpha"], db["n"]),
        "Tang": tang(da["alpha"], c6[a, a], db["alpha"], c6[b, b]),
        "G": geometric}
    # Calibrated London and Slater-Kirkwood forms coincide with Tang
    calibrated_london = london(da["alpha"], da["omega_eff"], db["alpha"], db["omega_eff"])
    calibrated_sk = slater_kirkwood(da["alpha"], da["n_eff"], db["alpha"], db["n_eff"])
    assert np.allclose([calibrated_london, calibrated_sk], rules["Tang"], rtol=1e-10)
    assert rules["Tang"] < geometric
    errors = {name: 100 * (value / true - 1) for name, value in rules.items()}
    assert abs(errors["Tang"]) < 4
    assert all(abs(errors["Tang"]) < abs(errors[name]) for name in rules if name != "Tang")
    if b == "Li":
        assert rules["London"] > geometric
    print(f"{a}-{b}: C6 {true:.4f} = {true * hartree * bohr**6:.4e} J m^6")
    print(f"{a}-{b}: C6/G {true / geometric:.4f}")
    for name, value in rules.items():
        print(f"  {name}: {value:.4f}, error {errors[name]:+.2f} %")

# Two-sided bound on He-Li from pairs with H and the like pairs
center = c6["He", "H"] * c6["Li", "H"] / c6["H", "H"]
radius = np.sqrt((c6["He", "He"] - c6["He", "H"]**2 / c6["H", "H"])
                 * (c6["Li", "Li"] - c6["Li", "H"]**2 / c6["H", "H"]))
assert center - radius <= c6["He", "Li"] <= center + radius
print(f"He-Li bounds using H: {center - radius:.4f} to {center + radius:.4f}")

# Tang's rule errs on either side for a two-oscillator atom
model_energy = np.array([0.5, 2.0])
model = (0.5 * model_energy**2, model_energy)
model_errors = []
for partner_energy in (0.2, 20.0):
    partner = (np.array([partner_energy**2]), np.array([partner_energy]))
    estimate = tang(1.0, c6_sum(model, model), 1.0, c6_sum(partner, partner))
    model_errors.append(100 * (estimate / c6_sum(model, partner) - 1))
    print(f"Model, partner Omega {partner_energy:.1f} Eh: Tang error "
          f"{model_errors[-1]:+.2f} %")
assert model_errors[0] > 0 > model_errors[1]

print("finished without a failed check")
```

Running it gives:

```
Atomic units: alpha in a0^3, energies in Eh, C6 in Eh a0^6
H-H C6, Laguerre-type basis: 6.49903
H-H C6, ground-state couplings only, R = 12 a0: 6.49901
H: HF energy -0.50000, I 0.5000, N 1
H: alpha TDHF 4.4999, finite field 4.4999
H: sum f 1.0000, Omega_eff 0.4279, N_eff 0.8241
He: HF energy -2.86168, I 0.9180, N 2
He: alpha TDHF 1.3222, finite field 1.3222
He: sum f 2.0000, Omega_eff 1.0491, N_eff 1.4553
Li: HF energy -7.43244, I 0.1964, N 3
Li: alpha TDHF 169.9958, finite field 169.9848
Li: sum f 3.0002, Omega_eff 0.0682, N_eff 0.7898
H-H: C6 6.4992, London 7.5934
H-H: SK valence N 7.1592, SK all N 7.1592
He-He: C6 1.3757, London 1.2037
He-He: SK valence N 1.6127, SK all N 1.6127
Li-Li: C6 1477.3678, London 4255.9491
Li-Li: SK valence N 1662.3354, SK all N 2879.2494
H-He: C6 2.7220 = 2.6059e-79 J m^6
H-He: C6/G 0.9104
  London: 2.8889, error +6.13 %
  SK valence N: 3.0415, error +11.74 %
  SK all N: 3.0415, error +11.74 %
  Tang: 2.7128, error -0.34 %
  G: 2.9901, error +9.85 %
H-Li: C6 68.1756 = 6.5267e-78 J m^6
H-Li: C6/G 0.6958
  London: 161.7805, error +137.30 %
  SK valence N: 75.6915, error +11.02 %
  SK all N: 118.9197, error +74.43 %
  Tang: 67.4676, error -1.04 %
  G: 97.9880, error +43.73 %
He-Li: C6 22.0673 = 2.1126e-78 J m^6
He-Li: C6/G 0.4895
  London: 54.5396, error +147.15 %
  SK valence N: 24.3416, error +10.31 %
  SK all N: 40.4238, error +83.18 %
  Tang: 21.5801, error -2.21 %
  G: 45.0817, error +104.29 %
He-Li bounds using H: 15.1534 to 41.9544
Model, partner Omega 0.2 Eh: Tang error +3.09 %
Model, partner Omega 20.0 Eh: Tang error -15.43 %
finished without a failed check
```
